# Order-α³ QED correction to the dissociation energy of molecular hydrogen: test program

```python
# Leading QED (alpha^3 hartree) contribution to the H2 dissociation energy; atomic units.
#  E3 = alpha^3 { (4/3)(19/30 - 2 ln alpha - lnk0) rho
#                 + (164/15 + 14/3 ln alpha) d12 - 7/(6 pi) Q },   dD = 2 E3(H) - E3(H2)
#  rho = <sum delta(r_iA)>, d12 = <delta(r12)>, lnk0 = Bethe logarithm,
#  Q = lim <theta(r12-a)/r12^3 + 4 pi (gamma + ln a) delta(r12)>  (Araki-Sucher).
# Claim: dD is about -0.21 cm^-1 clamped at R = 1.4, about -0.195 after zero-point averaging.
# rho, E: full CI; lnk0: pseudostates; d12, Q: explicitly correlated Gaussians (ECG).
# Drachman identities, tau = (1/2) sum |grad psi|^2:
#  4 pi d12 = 2 int [(E-V) psi^2 - tau]/r12,  4 pi rho = 4 sum_iA int [(E-V) psi^2 - tau]/r_iA
import numpy as np, mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, qr
from scipy.special import erf
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, lib, ao2mo, dft
pi, gam, alpha = np.pi, np.euler_gamma, sc.fine_structure
cm = sc.physical_constants['hartree-inverse meter relationship'][0]/100
mhz = sc.c*100/1e6
unit = alpha**3*cm
la = np.log(alpha)

# ---- Uehling volume integral, Casimir-Polder alpha^3 coefficient
ueh = -(2/3)*quad(lambda t: (1+0.5/t**2)*np.sqrt(t*t-1)/t**4, 1, np.inf)[0]
assert abs(ueh-(4/3)*(-1/5)) < 1e-7
mp.mp.dps = 30
s0 = mp.mpf('1e-3')
cp = float(mp.quad(lambda x: (mp.exp(-2*x)*(3+6*x+5*x**2+2*x**3+x**4)-3+x**2)/(s0**2+x**2)**2,
                   [0, s0, 10*s0, 0.1, 1, 10, mp.inf]))
assert abs(cp-7/6) < 5e-3          # remainder is of order s0

# ---- hydrogen from exact oscillator strengths
def h_sum(F):
    n = np.arange(2, 4001.)
    f = np.exp(np.log(256/3)+5*np.log(n)+(2*n-4)*np.log(n-1)-(2*n+4)*np.log(n+1))
    tot = np.sum(f*F(0.5-0.5/n**2))+256/3*np.exp(-4)*F(0.5)/(2*4000.5**2)
    def cont(u):
        k = np.exp(u)
        return (256/3*np.exp(-4*np.arctan(k)/k)/((1+k*k)**4*-np.expm1(-2*pi/k))
                * k*k*F(0.5+0.5*k*k))
    return tot+quad(cont, -12, 25, limit=400, points=[-2, 0, 2])[0]
trkH, s2H = h_sum(lambda d: 1+0*d), h_sum(lambda d: d*d)
assert abs(trkH-1) < 1e-6 and abs(s2H-4/3) < 1e-6
lnkH = h_sum(lambda d: d*d*np.log(2*d))/s2H

# ---- orbital bases and one-electron pseudostate sums
def shells(l, es): return [[l, [float(e), 1.0]] for e in es]
small = (shells(0, 0.04*3.0**np.arange(11))+shells(1, 0.05*3.0**np.arange(6))
         + shells(1, 12.15*3.5**np.arange(1, 10))+shells(2, [0.65, 2.0]))
rich = (shells(0, 0.04*2.5**np.arange(22))+shells(1, 0.05*2.5**np.arange(24))
        + shells(2, [0.25, 0.65, 2.0, 6.0, 18.0]))
def make(R, bas):
    if R is None:
        return gto.M(atom=[['H', (0, 0, 0)]], basis={'H': bas}, spin=1, verbose=0)
    return gto.M(atom=[['H', (0, 0, -R/2)], ['H', (0, 0, R/2)]], unit='Bohr',
                 basis={'H': bas}, verbose=0)
def orth(S, thr=1e-8):
    w, v = eigh(S)
    return v[:, w > thr]/np.sqrt(w[w > thr])
def hcore(m): return m.intor('int1e_kin')+m.intor('int1e_nuc')
def gradV(m):
    a = m.intor('int1e_ipnuc')
    return -(a+a.transpose(0, 2, 1))
def spectral(e, g2):
    d = e-e[0]; k = d > 1e-2
    w = g2[k]/d[k]
    return np.sum(w*np.log(2*d[k]))/w.sum(), w.sum(), np.sum(2/3*w/d[k]**2)
def one_electron(R, bas):
    m = make(R, bas); X = orth(m.intor('int1e_ovlp'))
    e, u = eigh(X.T@hcore(m)@X); C = X@u
    lk, D, _ = spectral(e, sum((C.T@g@C[:, 0])**2 for g in gradV(m)))
    return lk, D, np.sum((m.eval_gto('GTOval', m.atom_coords())@C[:, 0])**2)
Hs, Hr = one_electron(None, small), one_electron(None, rich)
Is, Ir = one_electron(1.4, small), one_electron(1.4, rich)
assert abs(Hr[0]-lnkH) < 6e-3 and abs(Hs[0]-lnkH) < 6e-2   # finite tightest exponent
rat = (Is[2]/Hs[2])/(Ir[2]/Hr[2])
assert abs(rat-1) < 4e-3 and abs(rat-1) < abs(Is[2]/Ir[2]-1)
assert abs((Is[0]-Hs[0])-(Ir[0]-Hr[0])) < 1e-2

# ---- full CI of H2 without the tight p shells
def full_ci(R):
    big = make(R, small)
    tight = np.array([big.bas_angular(i) == 1 and big.bas_exp(i)[0] > 20 for i in range(big.nbas)])
    m = big.copy()
    m._bas = big._bas[~tight].copy()
    big._bas = np.vstack([big._bas[~tight], big._bas[tight]])
    X = orth(m.intor('int1e_ovlp')); e, u = eigh(X.T@hcore(m)@X); C = X@u; M = len(e)
    eri = m.intor('int2e', aosym='s8')
    dg = (e[:, None]+e[None, :]).ravel()
    def aop(x):
        K = scf.hf.dot_eri_dm(eri, C@x.reshape(M, M)@C.T, hermi=1, with_j=False)[1]
        return dg*x+(C.T@K@C).ravel()
    x0 = np.zeros(M*M); x0[0] = 1
    E, x = lib.davidson(aop, x0, lambda dx, en, *a: dx/(dg+0.3-en), tol=1e-9,
                        max_cycle=80, verbose=0)
    c, v = eigh(x.reshape(M, M)); o = np.argsort(-abs(c)); c, N = c[o], C@v[:, o]
    rho = 2*np.sum((m.eval_gto('GTOval', m.atom_coords())@N)**2*c**2)
    return E+1/R, rho, m, big, eri, c, N
Rs = np.array([1.0, 1.2, 1.4, 1.7, 2.1]); Eci, rho_b = [], []
for R in Rs:
    out = full_ci(R); Eci.append(out[0]); rho_b.append(out[1])
    if R == 1.4: keep = out
Eci, rho_b = np.array(Eci), np.array(rho_b)
rho = rho_b/(pi*Hs[2])
_, _, mS, mB, eri, cno, NO = keep
grid = dft.gen_grid.Grids(mS); grid.level = 2; grid.build()
d12_ci = grid.weights@(((mS.eval_gto('GTOval', grid.coords)@NO)**2@cno)**2)
pair = (NO*cno)@NO.T
vee_ci = np.sum(pair*scf.hf.dot_eri_dm(eri, pair, hermi=1, with_j=False)[1])

# ---- Bethe logarithm of H2: singlet pairs (any orbital p) x (natural orbital i < n)
n = 10
while abs(abs(cno[n]/cno[n-1])-1) < 1e-2: n += 1
N = np.ascontiguousarray(NO[:, :n]); nS, nB = mS.nao_nr(), mB.nao_nr(); nT = nB-nS
bs, bb = mS.nbas, mB.nbas
il = np.tril_indices(nS); npr = len(il[0])
tri = np.zeros((nS, nS), int); tri[il] = np.arange(npr); tri = np.maximum(tri, tri.T)
Dm = np.einsum('ki,lj->ijkl', N, N); Dm = Dm+Dm.transpose(0, 1, 3, 2)
Dm[:, :, np.arange(nS), np.arange(nS)] *= 0.5
Pk = Dm[:, :, il[0], il[1]].reshape(n*n, npr)
J = np.zeros((nB, nB, n, n)); K = np.zeros((nB, n, nB, n)); one = np.eye(nS)
J[:nS, :nS] = ao2mo.incore.general(eri, (N, N, one, one), compact=False
                                   ).reshape(n, n, nS, nS).transpose(2, 3, 0, 1)
K[:nS, :, :nS] = ao2mo.incore.general(eri, (one, N, one, N), compact=False).reshape(nS, n, nS, n)
A = mB.intor('int2e', aosym='s2kl', shls_slice=(bs, bb, 0, bs, 0, bs, 0, bs)).reshape(nT, nS, npr)
J[nS:, :nS] = (A.reshape(-1, npr)@Pk.T).reshape(nT, nS, n, n)
J[:nS, nS:] = J[nS:, :nS].transpose(1, 0, 2, 3)
K[nS:, :, :nS] = np.matmul(N.T, A)[:, :, tri]@N
K[:nS, :, nS:] = K[nS:, :, :nS].transpose(2, 3, 0, 1)
A = mB.intor('int2e', aosym='s2kl', shls_slice=(bs, bb, bs, bb, 0, bs, 0, bs))
J[nS:, nS:] = (A.reshape(-1, npr)@Pk.T).reshape(nT, nT, n, n)
A = mB.intor('int2e', shls_slice=(bs, bb, 0, bs, bs, bb, 0, bs))
A = (A.reshape(-1, nS)@N).reshape(nT, nS, nT*n)
K[nS:, :, nS:] = np.matmul(N.T, A).reshape(nT, n, nT, n)
SB = mB.intor('int1e_ovlp'); X = orth(SB); Np = np.vstack([N, np.zeros((nT, n))])
C = np.hstack([Np, X@qr(X.T@SB@Np)[0][:, n:]]); M = C.shape[1]; I = np.eye(M)
pp, ii = [a.ravel() for a in np.meshgrid(np.arange(M), np.arange(n), indexing='ij')]
sel = np.where(pp >= ii)[0]; cn = 1/np.sqrt(1.0+(pp[sel] == ii[sel]))
def project(a): return a.reshape(M*n, M*n)[np.ix_(sel, sel)]*cn[:, None]*cn[None, :]
def onebody(hao):
    h = C.T@hao@C
    return (np.einsum('pq,ij->piqj', h, I[:n, :n])+np.einsum('pq,ij->piqj', I, h[:n, :n])
            + np.einsum('pj,iq->piqj', h[:, :n], I[:n])+np.einsum('pj,iq->piqj', I[:, :n], h[:n]))
H2m = project(onebody(hcore(mB))+np.einsum('ap,abij,bq->piqj', C, J, C, optimize=True)
              + np.einsum('ap,ajbi,bq->piqj', C, K, C, optimize=True))
G = [project(onebody(g)) for g in gradV(mB)]
def bethe(nn):
    k = np.where(ii[sel] < nn)[0]; ix = np.ix_(k, k)
    e, v = eigh(H2m[ix], driver='evd')
    return spectral(e, sum((v.T@(g[ix]@v[:, 0]))**2 for g in G))+(e[0]+1/1.4,)
bn, b5 = bethe(n), bethe(5)
assert abs(bn[3]-Eci[2]) < 3e-3 and abs(bn[0]-b5[0]) < 1.5e-2
srule = (bn[1]/Hs[1])/(rho_b[2]/Hs[2])
assert abs(srule-1) < 1.5e-2 and abs(bn[2]/2-1) < 5e-2
lnk = bn[0]-Hs[0]+lnkH

# ---- ECG: exp(-a1(r1-s1 R/2 z)^2 - a2(r2-s2 R/2 z)^2 - b r12^2), symmetrized
yy, wy = np.polynomial.legendre.leggauss(48); yy, wy = (yy+1)/2, wy/2
th, wth = np.polynomial.legendre.leggauss(20); th, wth = (th+1)*pi/4, wth*pi/4
def q_gauss(be, mu):
    T = be*mu*mu; eT = np.exp(-T)
    s = sum(w*y*y*(np.exp(-T*y*y)-eT)/(1-y*y) for y, w in zip(yy, wy))
    return 4/np.sqrt(pi)*be**1.5*(s+0.5*eT*(gam-np.log(be)))
be, mu, a = 1.7, 0.9, 1e-4
hr = lambda r: (be/pi)**1.5*np.exp(-be*(r*r+mu*mu))*np.sinh(2*be*r*mu)/(2*be*r*mu)
qdef = 4*pi*(quad(lambda u: hr(np.exp(u)), np.log(a), 2.5, limit=300)[0]+hr(1e-9)*(gam+np.log(a)))
assert abs(qdef-q_gauss(be, mu)) < 1e-6
assert abs(q_gauss(1.0, 8.0)*8.0**3-1) < 0.05      # far-separated charges: Q -> 1/R^3
def coul(b, m):
    m = np.maximum(abs(m), 1e-8); return erf(np.sqrt(b)*m)/m
def delta(b, m): return (b/pi)**1.5*np.exp(-b*m*m)
def elems(p, q, R, full=False, groups=()):
    # returns S, T, V [, raw rho, raw d12, Q] and, per group of weights f = 1/|e1 r1 + e2 r2 - z|,
    # the elements of f and of f*(tau + V), with t = sqrt(beta) tan(theta) in the transform of f
    h = R/2; res = None
    a1, a2, b, s1, s2 = [p[..., k] for k in range(5)]
    A11, A22, A12, v1, v2 = a1+b, a2+b, -b, a1*s1*h, a2*s2*h
    cc = (a1*s1**2+a2*s2**2+q[..., 0]*q[..., 3]**2+q[..., 1]*q[..., 4]**2)*h*h
    for i, j in ((0, 1), (1, 0)):
        C11, C22, C12 = q[..., i]+q[..., 2], q[..., j]+q[..., 2], -q[..., 2]
        B11, B22, B12 = A11+C11, A22+C22, A12+C12; det = B11*B22-B12**2
        I11, I22, I12 = B22/det, B11/det, -B12/det
        M1, M2 = A11*C11+A12*C12, A12*C12+A22*C22
        Mx = A11*C12+A12*C22+A12*C11+A22*C12
        pre = (pi*pi/det)**1.5
        for sg in (h, -h):
            u1, u2 = sg*q[..., i]*q[..., 3+i], sg*q[..., j]*q[..., 3+j]
            w1, w2 = v1+u1, v2+u2; m1, m2 = I11*w1+I12*w2, I12*w1+I22*w2
            S = pre*np.exp(w1*m1+w2*m2-cc)
            def tv(J11, J22, J12, n1, n2):
                T = (3*(M1*J11+Mx*J12+M2*J22)+2*((A11*n1+A12*n2-v1)*(C11*n1+C12*n2-u1)
                                                 + (A12*n1+A22*n2-v2)*(C12*n1+C22*n2-u2)))
                V = (coul(1/(J11+J22-2*J12), n1-n2)+1/R
                     - sum(coul(1/J11, n1-z)+coul(1/J22, n2-z) for z in (h, -h)))
                return T, V
            ops = [1.0, *tv(I11, I22, I12, m1, m2)]
            if full:
                b12 = 1/(I11+I22-2*I12)
                ops += [sum(delta(1/I11, m1-z)+delta(1/I22, m2-z) for z in (h, -h)),
                        delta(b12, m1-m2), q_gauss(b12, m1-m2)]
            for grp in groups:
                f0 = f1 = 0.0
                for e1, e2, z in grp:
                    j1, j2 = I11*e1+I12*e2, I12*e1+I22*e2
                    bt = 1/(e1*j1+e2*j2); dm = e1*m1+e2*m2-z
                    for t, w in zip(th, wth):
                        k = bt*np.sin(t)**2
                        wt = 2/np.sqrt(pi)*w*np.cos(t)*np.sqrt(bt)*np.exp(-k*dm*dm)
                        T, V = tv(I11-k*j1*j1, I22-k*j2*j2, I12-k*j1*j2, m1-k*dm*j1, m2-k*dm*j2)
                        f0 = f0+wt; f1 = f1+wt*(T+V)
                ops += [f0, f1]
            res = [S*o for o in ops] if res is None else [r+S*o for r, o in zip(res, ops)]
    return res
rng = np.random.default_rng(1)
def fix(t):
    t[:, :2] = np.clip(t[:, :2], 0.05, 300)
    t[:, 2] = np.clip(t[:, 2], -0.7*t[:, 0]*t[:, 1]/(t[:, 0]+t[:, 1]), 40)
    return t
def draw(k):
    aa = 0.7*np.exp(1.3*rng.normal(size=(k, 2)))
    b = np.where(rng.random(k) < 0.3, -0.6*rng.random(k)*aa.prod(1)/aa.sum(1),
                 0.1*np.exp(1.5*rng.normal(size=k)))
    s = rng.choice([-1., 1.], (k, 2))*(1-np.minimum(1, 2/aa)*rng.uniform(-0.3, 1, (k, 2)))
    return fix(np.column_stack([aa, b, s]))
def near(p, k, sig):
    t = np.tile(p, (k, 1))
    t[1:, :3] *= np.exp(sig*rng.normal(size=(k-1, 3)))
    t[1:, 3:] += sig*rng.normal(size=(k-1, 2))*np.minimum(1, 1/np.sqrt(p[:2]))
    return fix(t)
P = np.array([[0.5, 0.3, -0.02, 0.5, -0.3]])
s, t_, v_ = elems(P, P, 1.4); nr = np.sqrt(s); Sm = np.eye(1); Hm = ((t_+v_)/s)[:, None]
while len(P) < 100:
    e, c = eigh(Hm, Sm)
    def best(t):
        s, k, v = elems(t, t, 1.4); nt = np.sqrt(s); h0 = (k+v)/s
        s, k, v = elems(t[:, None], P[None], 1.4); f = nt[:, None]*nr[None]
        sc_, hc = s/f, (k+v)/f; si, hi = sc_@c, hc@c
        n2 = 1-np.sum(si**2, 1); ok = n2 > 1e-4; n2 = np.where(ok, n2, 1)
        o2 = (hi-e*si)**2/n2[:, None]
        gap = (h0-2*np.sum(si*hi, 1)+si**2@e)/n2-o2[:, 1:]@(1/(e[1:]-e[0]))-e[0]
        gain = np.where(ok, 0.5*(np.sqrt(gap**2+4*o2[:, 0])-gap), -1)
        j = np.argmax(gain)
        return t[j], sc_[j], hc[j], h0[j], nt[j], ok[j]
    r = best(draw(40))
    if not r[5]: continue
    r = best(near(best(near(r[0], 20, 0.3))[0], 20, 0.15))
    P = np.vstack([P, r[0]]); nr = np.append(nr, r[4])
    Sm = np.block([[Sm, r[1][:, None]], [r[1][None], np.ones((1, 1))]])
    Hm = np.block([[Hm, r[2][:, None]], [r[2][None], np.full((1, 1), r[3])]])
iu = np.triu_indices(len(P)); d12, Q = [], []
def square(x):
    m = np.zeros((len(P), len(P))); m[iu] = x
    return m+np.triu(m, 1).T
for R in Rs:
    groups = [[(1, -1, 0.0)]]
    if R == 1.4: groups.append([(1, 0, R/2), (1, 0, -R/2), (0, 1, R/2), (0, 1, -R/2)])
    m = [square(x) for x in elems(P[iu[0]], P[iu[1]], R, True, groups)]
    f = 1/np.sqrt(np.diag(m[0])); m = [x*f[:, None]*f[None] for x in m]; X = orth(m[0], 1e-10)
    c = X@eigh(X.T@(m[1]+m[2])@X)[1][:, 0]
    ex = [c@x@c for x in m[1:]]; E = ex[0]+ex[1]
    d12.append((E*ex[5]-ex[6])/(2*pi)); Q.append(ex[4])
    if R == 1.4:
        Te, Ve, rho_raw, d12_raw, vee, ven = ex[0], ex[1], ex[2], ex[3], ex[5], ex[7]
        Eecg, rho_dr = E, (E*ex[7]-ex[8])/pi
d12, Q = np.array(d12), np.array(Q)
assert abs(vee-ven+1/1.4-Ve) < 5e-4, (vee, ven, Ve)        # transform quadrature vs erf form
assert abs(vee/vee_ci-1) < 1.5e-2, (vee, vee_ci)
assert abs(rho_dr/rho[2]-1) < 1.5e-2, (rho_dr, rho[2])
assert rho_raw < rho_dr, (rho_raw, rho_dr)                 # missing nuclear cusp
assert 0.98 < d12_raw/d12[2] < 1.25, (d12_raw, d12[2])     # missing electronic cusp
assert 1.0 < d12_ci/d12[2] < 1.45, (d12_ci, d12[2])        # orbital error falls as 1/(L+1)

# ---- assembly and zero-point average
c1, c2, c3 = 19/30-2*la, 164/15+14/3*la, -7/(6*pi)
eH = unit*4/3*(c1-lnkH)/pi
t1, t2, t3 = unit*4/3*(c1-lnk)*rho, unit*c2*d12, unit*c3*Q
dD = 2*eH-(t1+t2+t3)
def interp(v):
    co = np.polyfit(1-1.4/Rs, v, 4); return lambda R: np.polyval(co, 1-1.4/R)
V, q, rf = interp(Eci), interp(dD), interp(rho)
Re = minimize_scalar(V, bounds=(1.2, 1.6), method='bounded', options={'xatol': 1e-9}).x
st = 0.01
d1 = lambda F, x: (F(x+st)-F(x-st))/(2*st)
d2 = lambda F, x: (F(x+st)-2*F(x)+F(x-st))/st**2
vir = 2*Te+Ve+1.4*d1(V, 1.4)
assert abs(Re-1.4) < 0.01 and abs(Eecg-Eci[2]) < 3e-3 and abs(vir) < 5e-3
mred = sc.m_p/sc.m_e/2
x = np.linspace(0.8, 2.4, 120); dx = x[1]-x[0]; dj = np.subtract.outer(np.arange(120), np.arange(120))
Tk = (-1.0)**dj*np.where(dj == 0, pi**2/3, 2/np.maximum(dj*dj, 1))/(2*mred*dx*dx)
ev, vv = eigh(Tk+np.diag(V(x))); pr = vv[:, 0]**2
dDv, Rav, rhov = pr@q(x), pr@x, pr@rf(x)
k2 = d2(V, Re); k3 = d1(lambda z: d2(V, z), Re); om = np.sqrt(k2/mred)
x2 = 1/(2*mred*om); x1 = -k3*x2/(2*k2)
dDp = q(Re)+d1(q, Re)*x1+0.5*d2(q, Re)*x2
assert abs(dDp-dDv) < 2e-3, (dDp, dDv)
assert abs(Re+x1-Rav) < 5e-3, (Re, x1, Rav)
assert rhov < rho[2], (rhov, rho[2])
assert dD[2] < -0.20 < dDv < -0.185, (dD, dDv, lnk, rho, d12, Q)

print(f"1/alpha = {1/alpha:.6f}; ln alpha = {la:.5f}; hartree = {cm:.2f} cm^-1")
print(f"alpha^3 E_h = {unit:.6f} cm^-1; reduced mass = {mred:.3f} m")
print(f"19/30-2ln(a) = {c1:.5f}; 164/15+14/3 ln(a) = {c2:.5f}; 7/(6pi) = {-c3:.5f}")
print(f"Uehling integral = {ueh:.6f}; Casimir-Polder integral (s=0.001) = {cp:.4f}")
print(f"H sums: f = {trkH:.7f}; f*Delta^2 = {s2H:.7f} E_h^2")
print(f"lnk0(H): exact sum {lnkH:.6f}; large basis {Hr[0]:.4f}; working basis {Hs[0]:.4f}")
print(f"pi*rho(H), working basis = {pi*Hs[2]:.5f} a0^-3")
print(f"H2+ rho working/large: raw {Is[2]/Ir[2]:.5f}; cusp-scaled {rat:.5f}")
print(f"H2+ lnk0 - lnk0(H): working {Is[0]-Hs[0]:.4f}; large {Ir[0]-Hr[0]:.4f}")
print(f"H2 basis lnk0: 5 NOs {b5[0]:.4f}; {n} NOs {bn[0]:.4f}; corrected {lnk:.4f}")
print(f"H2 sum-rule ratio = {srule:.4f}; TRK sum = {bn[2]:.3f}")
print(f"Gaussian Q test: definition {qdef:.7f}; formula {q_gauss(be, mu):.7f} a0^-3")
print(f"E(1.4): CI {Eci[2]:.5f}; ECG {Eecg:.5f} E_h; virial residual {vir:.5f} E_h")
print(f"<1/r12>(1.4): CI {vee_ci:.4f}; ECG {vee:.4f} a0^-1")
print(f"rho(1.4): ECG raw {rho_raw:.4f}; ECG Drachman {rho_dr:.4f}; CI scaled {rho[2]:.4f} a0^-3")
print(f"d12(1.4): ECG raw {d12_raw:.5f}; ECG Drachman {d12[2]:.5f}; CI raw {d12_ci:.5f} a0^-3")
print("R/a0  E/E_h  rho_raw rho d12 Q (a0^-3)  dD/cm^-1")
for k, R in enumerate(Rs):
    print(f"{R:.1f} {Eci[k]:.5f} {rho_b[k]:.4f} {rho[k]:.4f} {d12[k]:.5f} {Q[k]:.4f} {dD[k]:.4f}")
print(f"E3(H) = {eH:.5f} cm^-1 = {eH*mhz:.0f} MHz; 2E3(H) = {2*eH:.5f} cm^-1")
print(f"H2 at 1.4: rho term {t1[2]:.4f}; d12 term {t2[2]:.4f}; Q term {t3[2]:.4f} cm^-1")
print(f"E3(H2, 1.4) = {t1[2]+t2[2]+t3[2]:.4f} cm^-1; one-electron part of dD = {2*eH-t1[2]:.4f} cm^-1")
print(f"d(dD)/d(lnk0) = {unit*4/3*rho[2]:.4f} cm^-1")
print(f"dD(1.4) with atomic lnk0 = {dD[2]+unit*4/3*rho[2]*(lnkH-lnk):.4f} cm^-1")
print(f"Re = {Re:.4f} a0; V'' = {k2:.4f} E_h/a0^2; V''' = {k3:.3f} E_h/a0^3")
print(f"hbar*omega = {om*cm:.0f} cm^-1; zero-point energy = {(ev[0]-V(Re))*cm:.0f} cm^-1")
print(f"<x> = {x1:.4f} a0; <x^2> = {x2:.5f} a0^2; DVR <R> = {Rav:.4f} a0; <rho> = {rhov:.4f} a0^-3")
print(f"dD(Re) = {q(Re):.4f} cm^-1; dD' = {d1(q,Re):.4f} cm^-1/a0; dD'' = {d2(q,Re):.4f} cm^-1/a0^2")
print(f"perturbative average dD = {dDp:.4f} cm^-1")
print(f"clamped dD(1.4) = {dD[2]:.4f} cm^-1 = {dD[2]*mhz:.0f} MHz")
print(f"zero-point averaged dD = {dDv:.4f} cm^-1 = {dDv*mhz:.0f} MHz")
print("all good")
```

Running it gives:

```
1/alpha = 137.035999; ln alpha = -4.92024; hartree = 219474.63 cm^-1
alpha^3 E_h = 0.085287 cm^-1; reduced mass = 918.076 m
19/30-2ln(a) = 10.47382; 164/15+14/3 ln(a) = -12.02780; 7/(6pi) = 0.37136
Uehling integral = -0.266667; Casimir-Polder integral (s=0.001) = 1.1643
H sums: f = 1.0000000; f*Delta^2 = 1.3333333 E_h^2
lnk0(H): exact sum 2.984129; large basis 2.9828; working basis 2.9740
pi*rho(H), working basis = 0.98745 a0^-3
H2+ rho working/large: raw 0.98761; cusp-scaled 0.99995
H2+ lnk0 - lnk0(H): working 0.0430; large 0.0435
H2 basis lnk0: 5 NOs 3.0218; 12 NOs 3.0135; corrected 3.0236
H2 sum-rule ratio = 0.9977; TRK sum = 1.978
Gaussian Q test: definition 0.8220949; formula 0.8220949 a0^-3
E(1.4): CI -1.17381; ECG -1.17437 E_h; virial residual 0.00002 E_h
<1/r12>(1.4): CI 0.5878; ECG 0.5873 a0^-1
rho(1.4): ECG raw 0.8590; ECG Drachman 0.9160; CI scaled 0.9192 a0^-3
d12(1.4): ECG raw 0.01755; ECG Drachman 0.01671; CI raw 0.02102 a0^-3
R/a0  E/E_h  rho_raw rho d12 Q (a0^-3)  dD/cm^-1
1.0 -1.12383 1.2717 1.2878 0.02828 0.5158 -0.5035
1.2 -1.16425 1.0563 1.0697 0.02160 0.4441 -0.3278
1.4 -1.17381 0.9077 0.9192 0.01671 0.3811 -0.2074
1.7 -1.16180 0.7617 0.7713 0.01159 0.3022 -0.0898
2.1 -1.12849 0.6513 0.6595 0.00726 0.2211 -0.0021
E3(H) = 0.27110 cm^-1 = 8127 MHz; 2E3(H) = 0.54220 cm^-1
H2 at 1.4: rho term 0.7788; d12 term -0.0171; Q term -0.0121 cm^-1
E3(H2, 1.4) = 0.7496 cm^-1; one-electron part of dD = -0.2366 cm^-1
d(dD)/d(lnk0) = 0.1045 cm^-1
dD(1.4) with atomic lnk0 = -0.2115 cm^-1
Re = 1.4007 a0; V'' = 0.3710 E_h/a0^2; V''' = -1.299 E_h/a0^3
hbar*omega = 4412 cm^-1; zero-point energy = 2182 cm^-1
<x> = 0.0474 a0; <x^2> = 0.02709 a0^2; DVR <R> = 1.4486 a0; <rho> = 0.9040 a0^-3
dD(Re) = -0.2070 cm^-1; dD' = 0.5012 cm^-1/a0; dD'' = -0.8754 cm^-1/a0^2
perturbative average dD = -0.1951 cm^-1
clamped dD(1.4) = -0.2074 cm^-1 = -6217 MHz
zero-point averaged dD = -0.1954 cm^-1 = -5858 MHz
all good
```
